# Work-Function Change from a Layer of Adsorbed Dipoles: a program that tests the result

```python
"""Work-function change caused by a layer of adsorbed dipoles.

Result under test: change = -e * N * mu / epsilon0
  N  : adsorbed molecules per area
  mu : surface-normal dipole of one adsorbed molecule, positive outward
For N = 1e18 per m^2 and mu = 1 debye the magnitude is about 0.38 eV.
Neighbour effects are absent from this result and are sized separately.
The metal is an ideal conductor; molecules form a square lattice.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid
from scipy.optimize import brentq

# Inputs
coverage = 1e18                       # 1/m^2
debye = 1e-21 / const.c               # C m
dipole = 1.0 * debye
nm = 1e-9
temperature = 300.0                   # K
molecular_dipole = 1.85               # debye, rough value for water
polarizability = 0.0015               # nm^3, rough value for water
dipole_height = 0.2                   # nm above the image plane, rough

# Main result; a potential step in V equals an energy in eV per electron
step = coverage * dipole / const.epsilon_0
work_change = -step
assert abs(abs(work_change) - 0.38) < 0.005

# Integrate Poisson's equation for two different smooth charge profiles
z = np.linspace(-3, 3, 20001) * nm


def gaussian(center, width):
    u = (z - center * nm) / (width * nm)
    return np.exp(-u**2 / 2) / (width * nm * np.sqrt(2 * np.pi))


poisson_steps = []
for z_plus, z_minus, w_plus, w_minus in [(0.3, 0.1, 0.05, 0.12),
                                         (0.5, -0.2, 0.20, 0.08)]:
    charge = dipole / ((z_plus - z_minus) * nm)
    rho = coverage * charge * (gaussian(z_plus, w_plus)
                               - gaussian(z_minus, w_minus))
    field = cumulative_trapezoid(rho, z, initial=0) / const.epsilon_0
    potential = -cumulative_trapezoid(field, z, initial=0)
    assert abs(field[-1]) < 1e-6 * np.max(np.abs(field))
    assert abs(potential[-1] / step - 1) < 1e-6
    poisson_steps.append(potential[-1])

# Explicit point dipoles and their images; lengths in lattice spacings
spacing = coverage**-0.5 / nm         # nm
d = dipole_height / spacing
radius = 600
n = np.arange(-radius, radius + 1, dtype=float)
gx, gy = np.meshgrid(n, n)
inside = gx**2 + gy**2 <= radius**2
gx, gy = gx[inside], gy[inside]
point_scale = dipole / (4 * np.pi * const.epsilon_0 * (spacing * nm)**2)


def lattice_potential(height, shift=0.0):
    """Potential in V at a height in spacings above the image plane."""
    rho2 = (gx - shift)**2 + (gy - shift)**2
    return point_scale * sum(np.sum(h / (rho2 + h**2)**1.5)
                             for h in (height - d, height + d))


def disc_fraction(height, disc_radius):
    return 1 - height / np.hypot(height, disc_radius)


sum_height = 3.0 / spacing
direct = lattice_potential(sum_height)
disc = step * disc_fraction(sum_height, radius)
assert abs(direct / disc - 1) < 1e-5
ripples = [abs(lattice_potential(h / spacing)
               - lattice_potential(h / spacing, 0.5)) for h in (1.0, 2.0)]
assert ripples[1] < 0.01 * ripples[0]

# Field of neighbours and neighbour images at one molecule
rho2 = gx**2 + gy**2
rho2 = rho2[rho2 > 0]
D = 2 * d
tail = 2 * np.pi / radius             # continuum beyond the summed disc
K_real = np.sum(rho2**-1.5) + tail
K_image = -np.sum((2 * D**2 - rho2) / (rho2 + D**2)**2.5) + tail
s = mp.mpf(3) / 2
beta = (mp.zeta(s, mp.mpf(1) / 4) - mp.zeta(s, mp.mpf(3) / 4)) / 4**s
assert abs(K_real - float(4 * mp.zeta(s) * beta)) < 1e-5
m = np.arange(-30, 31)
mx, my = np.meshgrid(m, m)
G = 2 * np.pi * np.hypot(mx, my)
K_reciprocal = 2 / D**3 - 2 * np.pi * np.sum(G * np.exp(-G * D))
assert abs(K_image - K_reciprocal) < 1e-5
K = K_real + K_image

# Electronic depolarization, checked by a finite cluster of coupled dipoles
alpha = polarizability / spacing**3
electronic_factor = 1 / (1 + alpha * K)
k = np.arange(-15, 16)
cx, cy = [c.ravel() for c in np.meshgrid(k, k)]
r2 = ((cx[:, None] - cx)**2 + (cy[:, None] - cy)**2).astype(float)
np.fill_diagonal(r2, 1.0)
coupling = r2**-1.5 - (2 * D**2 - r2) / (r2 + D**2)**2.5
np.fill_diagonal(coupling, 0.0)
cluster = np.linalg.solve(np.eye(len(cx)) + alpha * coupling,
                          np.ones(len(cx)))
center = cluster[len(cx) // 2]
# The missing far neighbours weaken the cluster's effect by a few percent
assert abs((1 - center) / (1 - electronic_factor) - 1) < 0.10

# Thermal rocking: a constant orienting field plus the neighbour field
kT = const.k * temperature
pair_unit = debye**2 / (4 * np.pi * const.epsilon_0 * (spacing * nm)**3)


def langevin(x):
    return 1 / np.tanh(x) - 1 / x


x_lone = brentq(lambda x: langevin(x) - 1 / molecular_dipole, 0.1, 20)
g = K * pair_unit / kT


def rocking_balance(p):
    x = x_lone - g * molecular_dipole * p
    return p - molecular_dipole * langevin(x) + alpha * K * p


rocking_factor = brentq(rocking_balance, 0.05, 1.0, xtol=1e-13)
# Independent solution: Boltzmann average by quadrature, damped iteration
u, weight = np.polynomial.legendre.leggauss(40)
p = 1.0
for _ in range(200):
    x = x_lone - g * molecular_dipole * p
    boltzmann = weight * np.exp(x * u)
    mean_cosine = np.sum(boltzmann * u) / np.sum(boltzmann)
    p = 0.5 * p + 0.5 * (molecular_dipole * mean_cosine - alpha * K * p)
assert abs(p - rocking_factor) < 1e-8

patch_radius, patch_height = 1000.0, 10.0   # nm
patch_loss = 1 - disc_fraction(patch_height, patch_radius)

print("INPUTS AND MAIN RESULT")
print(f"coverage: {coverage:.3e} 1/m^2")
print(f"normal dipole: {dipole / debye:.3f} D")
print(f"one debye: {debye:.5e} C m")
print(f"vacuum permittivity: {const.epsilon_0:.5e} F/m")
print(f"dipole per area: {coverage * dipole:.5e} C/m")
print(f"potential step: {step:.5f} V")
print(f"work-function change, positive end out: {work_change:.5f} eV")
print(f"work-function change, negative end out: {-work_change:.5f} eV")
print("CHECKS OF THE STEP")
print(f"Poisson integration, profile 1: {poisson_steps[0]:.5f} V")
print(f"Poisson integration, profile 2: {poisson_steps[1]:.5f} V")
print(f"lattice spacing: {spacing:.3f} nm")
print(f"summed disc radius: {radius * spacing:.0f} nm")
print(f"height of summed potential: {sum_height * spacing:.1f} nm")
print(f"point dipoles plus images: {direct:.5f} V")
print(f"disc formula at same height: {disc:.5f} V")
print("NEGLECTED EFFECTS, ROUGH WATER-LIKE VALUES")
print(f"molecular dipole: {molecular_dipole:.2f} D")
print(f"polarizability volume: {polarizability:.4f} nm^3")
print(f"dipole height: {dipole_height:.2f} nm")
print(f"temperature: {temperature:.0f} K")
print(f"neighbour sum, real dipoles: {K_real:.4f} (no unit)")
print(f"neighbour sum, image dipoles: {K_image:.4f} (no unit)")
print(f"total neighbour sum K: {K:.4f} (no unit)")
print(f"alpha K / a^3: {alpha * K:.5f} (no unit)")
print(f"electronic dipole factor: {electronic_factor:.4f} (no unit)")
print(f"shift with electronic effect: {step * electronic_factor:.4f} eV")
print(f"cluster central dipole factor: {center:.4f} (no unit)")
print(f"lone-molecule mean cosine: {1 / molecular_dipole:.4f} (no unit)")
print(f"lone-molecule Langevin argument: {x_lone:.4f} (no unit)")
print(f"factor with rocking and electronic: {rocking_factor:.4f} (no unit)")
print(f"shift with both effects: {step * rocking_factor:.4f} eV")
pair_energy = molecular_dipole**2 * pair_unit / const.e
print(f"pair energy scale: {1000 * pair_energy:.2f} meV")
print(f"thermal energy kT: {1000 * kT / const.e:.2f} meV")
print(f"site-to-hollow ripple at 1 nm: {1000 * ripples[0]:.3f} meV")
print(f"site-to-hollow ripple at 2 nm: {1000 * ripples[1]:.4f} meV")
print(f"patch radius: {patch_radius:.0f} nm")
print(f"height above patch: {patch_height:.0f} nm")
print(f"step lost to finite patch: {100 * patch_loss:.2f} percent")
print(f"shift per 0.1 D of extra dipole: {0.1 * step:.4f} eV")
print("all tests passed")
```

Printed output:

```
INPUTS AND MAIN RESULT
coverage: 1.000e+18 1/m^2
normal dipole: 1.000 D
one debye: 3.33564e-30 C m
vacuum permittivity: 8.85419e-12 F/m
dipole per area: 3.33564e-12 C/m
potential step: 0.37673 V
work-function change, positive end out: -0.37673 eV
work-function change, negative end out: 0.37673 eV
CHECKS OF THE STEP
Poisson integration, profile 1: 0.37673 V
Poisson integration, profile 2: 0.37673 V
lattice spacing: 1.000 nm
summed disc radius: 600 nm
height of summed potential: 3.0 nm
point dipoles plus images: 0.37485 V
disc formula at same height: 0.37485 V
NEGLECTED EFFECTS, ROUGH WATER-LIKE VALUES
molecular dipole: 1.85 D
polarizability volume: 0.0015 nm^3
dipole height: 0.20 nm
temperature: 300 K
neighbour sum, real dipoles: 9.0336 (no unit)
neighbour sum, image dipoles: 6.2162 (no unit)
total neighbour sum K: 15.2498 (no unit)
alpha K / a^3: 0.02287 (no unit)
electronic dipole factor: 0.9776 (no unit)
shift with electronic effect: 0.3683 eV
cluster central dipole factor: 0.9787 (no unit)
lone-molecule mean cosine: 0.5405 (no unit)
lone-molecule Langevin argument: 2.0186 (no unit)
factor with rocking and electronic: 0.7857 (no unit)
shift with both effects: 0.2960 eV
pair energy scale: 2.14 meV
thermal energy kT: 25.85 meV
site-to-hollow ripple at 1 nm: 10.729 meV
site-to-hollow ripple at 2 nm: 0.0200 meV
patch radius: 1000 nm
height above patch: 10 nm
step lost to finite patch: 1.00 percent
shift per 0.1 D of extra dipole: 0.0377 eV
all tests passed
```
